# Ground-state stacking of Ising-layer hafnia polytypes and its limits: a program that tests the result

```python
# Result under test: for layers s(i) = +1 or -1 with energy
#   E = -J1 sum s(i)s(i+1) - J2 sum s(i)s(i+2)   (each pair counted once)
# the up-up-down-down stacking (UUDD) is the ground state if J2 < -|J1|/2.
# J1, J2, J3: couplings to first, second, third neighbour layers, per lateral cell
# h: field energy per layer and lateral cell, entering as -h sum s(i)
# M: number of lateral cells in one rigid layer; w: cost of the cheapest fault
# Spins are enumerated directly; derived formulas are compared with the outcome.
import itertools
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(7)


def all_stacks(n):
    bits = (np.arange(2**n)[:, None] >> np.arange(n)) & 1
    return 1 - 2 * bits


def ring_sum(stacks, distance):
    return (stacks * np.roll(stacks, -distance, axis=1)).sum(axis=1)


def open_energy(stacks, j1, j2):
    near = (stacks[:, :-1] * stacks[:, 1:]).sum(axis=1)
    second = (stacks[:, :-2] * stacks[:, 2:]).sum(axis=1)
    return -j1 * near - j2 * second


def name(stack):
    return "".join("U" if s > 0 else "D" for s in stack)


# Rings of 12 and 16 layers: ground state, uniqueness and gap on both sides
rings = {}
for n in (12, 16):
    stacks = all_stacks(n)
    rings[n] = (stacks, ring_sum(stacks, 1), ring_sum(stacks, 2))
inside = outside = 0
for n, (stacks, c1, c2) in rings.items():
    base = np.tile([1, 1, -1, -1], n // 4)
    translates = {name(np.roll(base, k)) for k in range(4)}
    for _ in range(80):
        j1, j2 = rng.uniform(-1, 1, 2)
        if abs(j2 + abs(j1) / 2) < 0.01:
            continue
        energy = -j1 * c1 - j2 * c2
        lowest = energy.min()
        ground = {name(s) for s in stacks[energy < lowest + 1e-9]}
        if j2 < -abs(j1) / 2:
            inside += 1
            assert abs(lowest - n * j2) < 1e-9
            assert ground == translates
            gap = energy[energy > lowest + 1e-9].min() - lowest
            assert abs(gap - 4 * min(-j2, -2 * j2 - abs(j1))) < 1e-9
        else:
            outside += 1
            assert abs(lowest + n * (abs(j1) + j2)) < 1e-9
            assert not (ground & translates)
assert inside > 10 and outside > 10

# Boundary J2 = -|J1|/2: number of degenerate ground states
golden = (1 + np.sqrt(5)) / 2
boundary_count = {}
for n, (stacks, c1, c2) in rings.items():
    for j1 in (1.0, -1.0):
        energy = -j1 * c1 + 0.5 * c2
        count = int((energy < energy.min() + 1e-9).sum())
        formula = golden**n + golden**(-n) + 2 * np.cos(np.pi * n / 3)
        assert abs(count - formula) < 1e-6
        boundary_count[n] = count

# Example: round model parameters, energies in meV per lateral cell
J1, J2 = -20.0, -16.0
spacing_nm, area_nm2 = 0.5, 0.25
polarization = 50.0       # uC/cm2, rough
breakdown = 4.0           # MV/cm, rough
temperature = 358.15      # K, a hot operating temperature
layer_side_nm = 10.0
formula_units = 4         # HfO2 units in one lateral cell of a layer
monoclinic_rough = 30.0   # meV per HfO2 unit, rough
assert J2 < -abs(J1) / 2

# Rings whose length is not a multiple of 4 cannot reach N*J2
for n in (5, 6, 7, 9, 10, 11):
    stacks = all_stacks(n)
    energy = -J1 * ring_sum(stacks, 1) - J2 * ring_sum(stacks, 2)
    assert energy.min() > n * J2 + 1e-9

patterns = {"UUDD": [1, 1, -1, -1], "UD": [1, -1], "UUD": [1, 1, -1], "U": [1]}
polytype = {}
for label, pattern in patterns.items():
    p = np.array([pattern])
    total = -J1 * ring_sum(p, 1)[0] - J2 * ring_sum(p, 2)[0]
    polytype[label] = total / len(pattern)
margin = min(v for k, v in polytype.items() if k != "UUDD") - polytype["UUDD"]
alternating_margin = polytype["UD"] - polytype["UUDD"]
w = 2 * abs(J2) - abs(J1)
assert abs(alternating_margin - w) < 1e-9

# Stacks with free ends: formula against enumeration, both signs of J1
for n in range(4, 14):
    stacks = all_stacks(n)
    for j1, j2 in ((J1, J2), (-J1, J2), (J1, 1.5 * J1), (-J1, 1.5 * J1)):
        lowest = open_energy(stacks, j1, j2).min()
        if n % 2 == 0:
            expected = (n - 2) * j2 - abs(j1)
        else:
            expected = (n - 2) * j2 + min(0, 2 * abs(j2) - 2 * abs(j1))
        assert abs(lowest - expected) < 1e-9
free_ends = {}
for n in (12, 13):
    stacks = all_stacks(n)
    energy = open_energy(stacks, J1, J2)
    ground = stacks[energy < energy.min() + 1e-9]
    first_up = ground[ground[:, 0] > 0][0]
    free_ends[n] = (name(first_up), len(ground), energy.min())
assert free_ends[12][1] == 2
assert free_ends[13][1] == 13 - 1   # (N-1)/2 fault positions, times two

# Field: predicted thresholds against enumeration; simple cycles suffice
stacks12, c1_12, c2_12 = rings[12]
moment12 = stacks12.sum(axis=1)
short_cycles = [np.array([p]) for n in range(1, 5)
                for p in itertools.product((1, -1), repeat=n)]
cases = [(J1, J2)]
for _ in range(10):
    a = -rng.uniform(0.2, 1)
    cases.append((a, a / 2 - rng.uniform(0.05, 1)))
for j1, j2 in cases:
    h_first, h_second = j1 - 2 * j2, -2 * (j1 + j2)
    for h, fraction in ((0.99 * h_first, 0), (1.01 * h_first, 1 / 3),
                        (0.99 * h_second, 1 / 3), (1.01 * h_second, 1)):
        energy = -j1 * c1_12 - j2 * c2_12 - h * moment12
        assert abs(moment12[energy.argmin()] / 12 - fraction) < 1e-12
        cycle_min = min((-j1 * ring_sum(p, 1)[0] - j2 * ring_sum(p, 2)[0]
                         - h * p.sum()) / p.size for p in short_cycles)
        assert abs(cycle_min - energy.min() / 12) < 1e-9
h1, h2 = J1 - 2 * J2, -2 * (J1 + J2)
cell_volume = spacing_nm * area_nm2 * 1e-27
dipole = polarization * 1e-2 * cell_volume
mev_per_field = dipole * 1e8 / const.e * 1e3   # meV for 1 MV/cm
field1, field2 = h1 / mev_per_field, h2 / mev_per_field

# Third-neighbour coupling: range in which no simple cycle beats UUDD
j3_low, j3_high = -np.inf, np.inf
for n in range(1, 9):
    stacks = all_stacks(n)
    fixed = (-J1 * ring_sum(stacks, 1) - J2 * ring_sum(stacks, 2)) / n
    slope = -ring_sum(stacks, 3) / n
    for a, b in zip(fixed, slope):
        if b > 0:
            j3_low = max(j3_low, (J2 - a) / b)
        elif b < 0:
            j3_high = min(j3_high, (J2 - a) / b)
assert j3_low < 0 < j3_high
c3_12 = ring_sum(stacks12, 3)
for edge in (j3_low, j3_high):
    for factor, stable in ((0.98, True), (1.02, False)):
        energy = -J1 * c1_12 - J2 * c2_12 - factor * edge * c3_12
        assert (energy.min() > 12 * J2 - 1e-9) == stable

# Thermal faults: transfer matrix over spin pairs against the dilute formula
kT = const.k * temperature / const.e * 1e3     # meV


def log_eigenvalue(beta, cells):
    pairs = list(itertools.product((1, -1), repeat=2))
    matrix = np.zeros((4, 4))
    for i, (a, b) in enumerate(pairs):
        for j, (b_next, c) in enumerate(pairs):
            if b == b_next:
                local = -J1 * (a * b + b * c) / 2 - J2 * a * c
                matrix[i, j] = np.exp(-beta * cells * (local - J2))
    return np.log(np.linalg.eigvals(matrix).real.max())


test_cells = 20
beta, step = 1 / kT, 1e-3 / kT
excess = -(log_eigenvalue(beta + step, test_cells)
           - log_eigenvalue(beta - step, test_cells)) / (2 * step)
density_matrix = excess / (test_cells * w)
density_dilute = 0.5 * np.exp(-test_cells * w / kT)
# tolerance covers higher powers of the fault density and the finite step
assert abs(density_matrix / density_dilute - 1) < 1e-3
cells = layer_side_nm**2 / area_nm2
log10_density = np.log10(0.5) - cells * w / kT / np.log(10)
surface_energy = w * 1e-3 * const.e / (area_nm2 * 1e-18) * 1e3

print(f"random couplings tested: {inside} inside, {outside} outside the region")
print(f"J1 = {J1:.1f} meV per lateral cell")
print(f"J2 = {J2:.1f} meV per lateral cell")
print(f"threshold -|J1|/2 = {-abs(J1) / 2:.1f} meV per lateral cell")
print(f"layer spacing = {spacing_nm:.2f} nm")
print(f"lateral cell area = {area_nm2:.2f} nm2")
for label, value in polytype.items():
    print(f"energy of {label} stacking = {value:.2f} meV per layer and cell")
print(f"UUDD below UD by {alternating_margin:.2f} meV per layer and cell")
print(f"UUDD below nearest listed rival by {margin:.2f} meV per layer and cell")
print(f"cheap fault cost w = {w:.2f} meV per cell")
print(f"cheap fault cost w = {surface_energy:.2f} mJ/m2")
print(f"costly fault = {2 * abs(J2) + abs(J1):.2f} meV per cell")
print(f"ring gap, N=12 or 16 = {4 * min(-J2, w):.2f} meV per cell")
for n, count in boundary_count.items():
    print(f"ground states at the boundary, ring of {n} layers = {count}")
for n, (pattern, count, energy) in free_ends.items():
    print(f"free stack, {n} layers, width {n * spacing_nm:.1f} nm: {pattern}")
    print(f"  number of ground states = {count}")
    print(f"  energy = {energy:.1f} meV per cell")
print(f"polarization, rough input = {polarization:.0f} uC/cm2")
print(f"field energy at 1 MV/cm = {mev_per_field:.2f} meV per layer and cell")
print(f"h for UUDD to UUD = {h1:.1f} meV")
print(f"field for UUDD to UUD = {field1:.3f} MV/cm")
print(f"polarization of UUD = {polarization / 3:.1f} uC/cm2")
print(f"h for UUD to uniform = {h2:.1f} meV")
print(f"field for UUD to uniform = {field2:.2f} MV/cm")
print(f"breakdown field, rough input = {breakdown:.0f} MV/cm")
print(f"uniform threshold / breakdown = {field2 / breakdown:.2f}")
print(f"J3 range keeping UUDD lowest = {j3_low:.2f} to {j3_high:.2f} meV")
print(f"temperature = {temperature:.2f} K")
print(f"kT = {kT:.2f} meV")
print(f"w/kT for one cell = {w / kT:.3f}")
print(f"fault density, M=20, transfer matrix = {density_matrix:.4e} per layer")
print(f"fault density, M=20, dilute formula = {density_dilute:.4e} per layer")
print(f"cells in a 10 nm x 10 nm layer = {cells:.0f}")
print(f"fault cost in that layer = {cells * w / 1000:.2f} eV")
print(f"log10 of its fault density per layer = {log10_density:.1f}")
print(f"UUDD margin over UD = {w / formula_units:.2f} meV per HfO2 unit")
print(f"monoclinic advantage, rough input = {monoclinic_rough:.0f} meV per HfO2")
print(f"monoclinic advantage / margin = {monoclinic_rough * formula_units / w:.1f}")
print("all assertions hold")
```

Output:

```
random couplings tested: 53 inside, 107 outside the region
J1 = -20.0 meV per lateral cell
J2 = -16.0 meV per lateral cell
threshold -|J1|/2 = -10.0 meV per lateral cell
layer spacing = 0.50 nm
lateral cell area = 0.25 nm2
energy of UUDD stacking = -16.00 meV per layer and cell
energy of UD stacking = -4.00 meV per layer and cell
energy of UUD stacking = -12.00 meV per layer and cell
energy of U stacking = 36.00 meV per layer and cell
UUDD below UD by 12.00 meV per layer and cell
UUDD below nearest listed rival by 4.00 meV per layer and cell
cheap fault cost w = 12.00 meV per cell
cheap fault cost w = 7.69 mJ/m2
costly fault = 52.00 meV per cell
ring gap, N=12 or 16 = 48.00 meV per cell
ground states at the boundary, ring of 12 layers = 324
ground states at the boundary, ring of 16 layers = 2206
free stack, 12 layers, width 6.0 nm: UDDUUDDUUDDU
  number of ground states = 2
  energy = -180.0 meV per cell
free stack, 13 layers, width 6.5 nm: UDDUUDDUUDUUD
  number of ground states = 12
  energy = -184.0 meV per cell
polarization, rough input = 50 uC/cm2
field energy at 1 MV/cm = 39.01 meV per layer and cell
h for UUDD to UUD = 12.0 meV
field for UUDD to UUD = 0.308 MV/cm
polarization of UUD = 16.7 uC/cm2
h for UUD to uniform = 72.0 meV
field for UUD to uniform = 1.85 MV/cm
breakdown field, rough input = 4 MV/cm
uniform threshold / breakdown = 0.46
J3 range keeping UUDD lowest = -12.00 to 4.00 meV
temperature = 358.15 K
kT = 30.86 meV
w/kT for one cell = 0.389
fault density, M=20, transfer matrix = 2.0978e-04 per layer
fault density, M=20, dilute formula = 2.0978e-04 per layer
cells in a 10 nm x 10 nm layer = 400
fault cost in that layer = 4.80 eV
log10 of its fault density per layer = -67.8
UUDD margin over UD = 3.00 meV per HfO2 unit
monoclinic advantage, rough input = 30 meV per HfO2
monoclinic advantage / margin = 10.0
all assertions hold
```
